# Does conductivity rising with superlattice periods prove miniband phonon transport?

**Question.** I have a series of GaAs-based superlattices with 12 nm layers. The period is the same in all samples and only the number of periods $N$ changes. The apparent thermal conductivity rises steadily from $N=1$ to $N=9$. My reasoning is that if phonons were particles scattered at each interface, every added period would add the same resistance, and the conductivity would not depend on $N$. Since it does, the phonons must travel in minibands of the whole stack. Is this sound? If not, what would a particle model predict, and which measurement would separate the two pictures?

**Answer.** The inference fails, because particles scattered at each interface can also give a rise. If all phonons have one common free path, every added period does add the same resistance. But the contacts add a fixed resistance as well, and the conductivity is constant only after that has been subtracted. With a spread of free paths it rises even then. The apparent conductivity itself would be constant if the phonons came to full local equilibrium after every period.

**The particle model**

Let the stack have period $d$, length $L=Nd$ and $2N$ interfaces, and let it join two thermal reservoirs. With $G$ the conductance per area between them, the apparent conductivity is $\kappa=LG$. I take linear response and let each phonon frequency be a separate channel with a forward and a backward stream. An interface reflects with probability $R(\omega)<1$, whatever its neighbours are. No phase is kept, so there are no minibands.

Take two scatterers with reflection $R_1,R_2$ and transmission $T_i=1-R_i$. Summing the probabilities of all paths that bounce between them gives

$$T_{12}=T_1T_2\,(1+R_1R_2+R_1^2R_2^2+\dots)=\frac{T_1T_2}{1-R_1R_2}.$$

Therefore

$$\frac1{T_{12}}-1=\frac{1-R_1R_2-(1-R_1)(1-R_2)}{T_1T_2}=\frac{R_1(1-R_2)+R_2(1-R_1)}{T_1T_2}=\frac{R_1}{T_1}+\frac{R_2}{T_2}.$$

The quantity $1/T-1$ is additive, and the order of the scatterers drops out. Each interface adds $R/(1-R)$. A bulk slice $dx$ that scatters backward with probability $dx/\ell_b$ adds $dx/\ell_b$. The whole stack then has

$$T=\frac1{1+L/\ell},\qquad \frac1\ell=\frac{2R}{(1-R)\,d}+\frac1{\ell_b}.$$

To relate $\ell_b$ to the usual free path $\Lambda$, count modes. Three polarizations carry $3k^2/(4\pi)$ modes per area, so the ballistic conductance per unit frequency is

$$w(\omega)=\frac1{2\pi}\,\frac{3k^2}{4\pi}\,c,\qquad c=\hbar\omega\,\frac{\partial n}{\partial \Theta},$$

where $n$ is the Bose occupation and $\Theta$ the temperature. For a long bulk sample $\kappa$ per frequency is $w\ell_b=3k^2c\,\ell_b/(8\pi^2)$. Kinetic theory gives one third of heat capacity times group velocity times free path:

$$\frac13\cdot\frac{3k^2c}{2\pi^2v_g}\cdot v_g\Lambda=\frac{k^2c\Lambda}{2\pi^2}.$$

Equating the two gives $\ell_b=4\Lambda/3$.

**Why the apparent conductivity rises**

With $\kappa=L\int wT\,d\omega$ and

$$\frac{d}{dL}\,\frac{L}{1+L/\ell}=\frac{1}{(1+L/\ell)^2}=T^2,$$

we have

$$\frac{d\kappa}{dL}=\int wT^2\,d\omega>0,\qquad s\equiv\frac{d\ln\kappa}{d\ln L}=\frac{\int wT^2\,d\omega}{\int wT\,d\omega}.$$

So $\kappa$ rises for any set of reflection probabilities below one. The local exponent $s$ is the mean transmission of the phonons, weighted by the heat they carry. It approaches one when the heat is carried by phonons that mostly pass.

Even a straight line with a slope below the ballistic value is not decisive. Suppose a fraction $p$ of the ballistic conductance $G_b=\int w\,d\omega$ passes freely and the rest is blocked. Then $G=pG_b$ is constant and $\kappa\propto L$, without any miniband.

**Removing the contact resistance**

Part of the rise is a contact effect: even a perfect stack has the resistance $1/G_b$. Subtract it and define

$$\kappa_c=\frac{L}{1/G-1/G_b}=\frac{L\,G\,G_b}{G_b-G}.$$

Since $1-T=TL/\ell$, the denominator is $G_b-G=L\int (wT/\ell)\,d\omega$, and

$$\kappa_c=G_b\,\frac{\int wT\,d\omega}{\int wT/\ell\,d\omega}.$$

If all channels share one $\ell$, this is the constant $G_b\ell$, which is the result you expected. This assumes contacts that do not reflect. Contacts of total transmission $\tau$ add $(1-\tau)/\tau$ to $1/T-1$, and the resistance to subtract is then $1/(\tau G_b)$. If $\tau$ depends on frequency, subtracting the zero-length resistance can leave a rise even for one common $\ell$. For a spread of free paths, write $u=1/\ell$, so that $dT/dL=-uT^2$, and let $\langle\cdot\rangle$ be an average with weight $wT$. Then

$$\frac{d\ln\kappa_c}{dL}=-\frac{\int wuT^2\,d\omega}{\int wT\,d\omega}+\frac{\int wu^2T^2\,d\omega}{\int wuT\,d\omega}
=\frac{\langle u\cdot uT\rangle-\langle u\rangle\langle uT\rangle}{\langle u\rangle}.$$

The numerator is the covariance of $u$ and $g(u)=uT=u/(1+Lu)$. It equals $\tfrac12\langle\langle(u-u')[g(u)-g(u')]\rangle\rangle$, with $u$ and $u'$ drawn independently. Because $g'(u)=1/(1+Lu)^2>0$, both brackets have the same sign and the covariance is positive. Thus $\kappa_c$ rises too.

The two limits show the mechanism. For $L\to0$, $T\to1$ and $\kappa_c\to G_b^2/\int (w/\ell)\,d\omega$, a harmonic mean governed by strongly scattered phonons. For $L\to\infty$, $T\to\ell/L$ and $\kappa_c\to\int w\ell\,d\omega$, an arithmetic mean in which long free paths count most. As the stack grows, the strongly scattered phonons are filtered out and the heat shifts to the weakly scattered ones.

**Numbers for 12 nm layers**

I take a mean sound speed of 3.5 km/s, linear dispersion up to 6.1 THz, and a bulk scattering rate proportional to $\omega^2\Theta$. The partner layer has the stiffness of GaAs and 0.7 times its density. The impedance ratio is $\zeta=\sqrt{0.7}=0.837$, and at normal incidence the mismatch alone reflects

$$r_0=\left(\frac{1-\zeta}{1+\zeta}\right)^2=0.0079.$$

Roughness is modelled by

$$R=r_0+\left(\tfrac12-r_0\right)\frac{f^4}{f^4+f_c^4},\qquad f_c=2\ \text{THz},$$

which makes long waves weakly reflected and lets short waves lose half their flux. Using $r_0$ for all directions is a simplification that favours transmission. The partner layer is faster, with $\sin^2\theta_c=0.7$, so 30 % of the GaAs modes lie beyond the critical angle. For a scalar wave the mode-averaged reflection of one interface is about 0.34. With the angle-dependent mismatch in place of $r_0$, $\kappa$ at $N=1,9,100$ falls to about 5.2, 7.5, 8.2 W/(m K) at 300 K and 0.63, 1.4, 2.0 at 30 K. The rise remains, but the free paths and the table below describe near-normal mismatch only. At 2 THz and 300 K, $R=0.254$ and $\Lambda=130$ nm, so

$$\frac1\ell=\frac{2(0.254/0.746)}{24\ \text{nm}}+\frac{3}{4(130\ \text{nm})}=0.0341\ \text{nm}^{-1},\qquad \ell=29\ \text{nm}.$$

At 0.5 THz $\ell$ is about 840 nm, and at 4 THz about 10 nm. The resulting conductivities, in W/(m K), are:

| $N$ | $\kappa$, 300 K | $\kappa_c$, 300 K | $\kappa$, 30 K | $\kappa_c$, 30 K |
|---|---|---|---|---|
| 1 | 5.6 | 8.0 | 0.80 | 1.64 |
| 9 | 8.6 | 9.1 | 2.12 | 2.50 |
| 100 | 10.2 | 10.3 | 3.71 | 3.80 |

This model has a clear rise, but not a linear one. At $N=9$ the exponent $s$ is 0.11 at 300 K and 0.34 at 30 K. These values assume reflectionless contacts. If the contacts together transmit only 10 % (77 MW/(m² K) at 300 K), the same stack gives $s=0.36$ at 300 K and 0.60 at 30 K, and $\kappa(9)/\kappa(1)$ grows from 1.55 to 3.6 and from 2.65 to 5.4. Data much closer to linear would reject these parameters only once the contact resistance is known, and would not reject particle models in general.

Phonons below 2 THz hold 3.7 % of the ballistic conductance at 300 K. They supply 39 % of the rise in $\kappa$ from $N=1$ to 9 and 80 % of the rise from 9 to 100. From $N=1$ to 9, $\kappa$ rises by 3.1 W/(m K) but $\kappa_c$ by only 1.1 W/(m K), so the early rise is largely the contact effect. The later one is mainly due to long waves. These shares depend on the linear dispersion. Take instead two transverse branches (3.0 km/s) that flatten at 2.4 THz and a longitudinal one (5.0 km/s) that ends at 6.8 THz, with the bulk rate refitted to 44 W/(m K). The three shares become about 15 %, 67 % and 92 %. From $N=1$ to 9, $\kappa$ then rises by 2.7 and $\kappa_c$ by 1.5 W/(m K), so the contact gives slightly less than half of the early rise. To test the cause of the corrected rise, I gave every phonon below 2 THz the free path found at 2 THz and left all else unchanged. The increase of $\kappa_c$ from $N=1$ to 100 at 300 K then fell from 29 % to 5 %.

**What minibands predict**

Now keep the phases, at normal incidence, with GaAs leads and no bulk scattering. Use the displacement and the stress divided by $Z_1\omega$, where $Z_1$ is the GaAs impedance. A layer of relative impedance $\zeta$ and phase $\varphi$ carries this pair across by

$$\begin{pmatrix}\cos\varphi&\zeta^{-1}\sin\varphi\\-\zeta\sin\varphi&\cos\varphi\end{pmatrix},$$

which has determinant one. Let one period have the matrix $M=\begin{pmatrix}a&b\\c&e\end{pmatrix}$ (here $c$ is a matrix element). An incident wave of unit amplitude, reflected amplitude $\rho$ and transmitted amplitude $t$ give the pairs $(1+\rho,\,i(1-\rho))$ on the left and $t(1,i)$ on the right. Applying $M^{-1}$ to the right-hand pair gives

$$1+\rho=t(e-ib),\qquad 1-\rho=t(a+ic).$$

Adding these, $2=t[a+e+i(c-b)]$. With $T_1=|t|^2$ and $ae-bc=1$,

$$\frac1{T_1}-1=\frac{(a+e)^2+(b-c)^2-4(ae-bc)}4=\frac{(a-e)^2+(b+c)^2}4\equiv A_1.$$

Set $2\cos\theta=a+e$. Since $M^2=2\cos\theta\,M-I$, induction with $\sin(N+1)\theta=2\cos\theta\sin N\theta-\sin(N-1)\theta$ gives

$$M^N=\frac{\sin N\theta}{\sin\theta}M-\frac{\sin(N-1)\theta}{\sin\theta}I.$$

The unit matrix adds nothing to $a-e$ or $b+c$, so

$$\frac1{T_N}-1=A_1\frac{\sin^2N\theta}{\sin^2\theta}.$$

For large $N$ the phase $\phi=N\theta$ varies quickly with frequency. With $B=A_1/\sin^2\theta$ and $x=\tan\phi$,

$$\frac1\pi\int_{-\pi/2}^{\pi/2}\frac{d\phi}{1+B\sin^2\phi}=\frac1\pi\int_{-\infty}^{\infty}\frac{dx}{1+(1+B)x^2}=\frac1{\sqrt{1+B}}.$$

This average applies in the passbands. In the gaps $\theta$ is complex and the transmission decays exponentially with $N$. The frequency average no longer depends on $N$, so $\kappa\propto N$: minibands do give a rise, but so did the particles.

**Changing the order instead of the number**

In the particle model, rearranging the stack at fixed interfaces and total thicknesses changes nothing. For waves it does. Joining two parts whose mutual phase is $\chi$ gives

$$T_{12}=\frac{T_1T_2}{|1-\sqrt{R_1R_2}\,e^{i\chi}|^2}.$$

For $0\le q<1$, $\ln|1-qe^{i\chi}|=-\sum_{m\ge1}q^m\cos(m\chi)/m$, which averages to zero over random $\chi$. Logarithms of transmission then add:

$$\langle\ln T\rangle=2N\ln(1-r_0).$$

The typical transmission falls exponentially, which is localization. I varied the layer thicknesses at random, by up to about half a layer, keeping the total thickness of each material. Averaged over 1–3 THz with mismatch reflection alone, the mean transmissions are:

| $N$ | periodic | shuffled | particle |
|---|---|---|---|
| 9 | 0.905 | 0.874 | 0.875 |
| 50 | 0.886 | 0.535 | 0.556 |
| 200 | 0.885 | 0.152 | 0.239 |

The shuffled values are means over 40 samples; at $N=50$ and 200 other sets of 40 differ by up to about 0.004. At $N=200$ the shuffled stacks give $\langle\ln T\rangle=-3.16$ (other sets: $-3.16$ to $-3.20$), against $-3.18$ from the law. For equal weight at all frequencies in this band, $\kappa(9)/\kappa(1)$ is 8.3 for the periodic stack, 8.0 for the shuffled one and 8.0 for particles. The shuffled stack has no period and hence no minibands, yet its rise is nearly the same. The cases separate when $2Nr_0$ is no longer small; it is 0.14 at $N=9$ and 3.2 at $N=200$. This holds at normal incidence. Oblique waves are reflected more strongly and separate sooner: for a scalar wave averaged over all modes, the three ratios are about 7.6, 6.0 and 6.2.

Long waves need separate care. At 0.01–0.02 THz the shuffled stack of 200 periods still transmits 0.984, whereas particles with constant $r_0$ would give 0.239. The two faces of a thin layer reflect with opposite signs, so to leading order in $\sqrt{r_0}$ the layer's reflected amplitude is proportional to $\sqrt{r_0}\,|1-e^{2i\varphi}|\approx2\sqrt{r_0}\,\varphi$, which vanishes for small $\varphi$. This alone is not enough: adding the reflections of the 200 single layers without phase gives only about 0.78. The rest comes from cancellation between layers, since a wave much longer than the period sees an almost uniform medium. The easy passage of long waves is thus itself partly a wave effect, which a particle model can only take in through an effective $R(\omega)$. It needs no minibands, but it shows that "not proved to be minibands" does not mean "phonons are classical particles".

**How far to trust this for real GaAs/AlAs**

The parameters are rough typical values. The bulk rate was chosen to give a GaAs-like conductivity, 44 W/(m K) at 300 K. The interface law is the least certain input, because real roughness and intermixing depend on growth. The linear temperature scaling of the bulk rate is crude at 30 K, where it gives a bulk conductivity of about 150 W/(m K). Making the rate ten times smaller, or removing it, raises the 30 K entries of the table by at most about 3 %, because the interfaces dominate. The 30 K bulk free path quoted below scales inversely with the rate and is only a rough guide. Real acoustic branches flatten toward short wavelengths; a sine dispersion changes $\kappa(9)/\kappa(1)$ at 300 K from 1.55 to 1.86 at the same bulk rate, which lowers the bulk conductivity to 25 W/(m K). With the rate refitted to 44 W/(m K) the ratio is 1.90. The two-stream treatment of isotropic bulk scattering errs by up to 3.4 % of the slab transmission at the six thicknesses compared, from 0.1 to 10 free paths.

Real phonons also exchange energy between frequencies. Suppose first that this restores a thermal spectrum after every period within the forward and the backward stream separately, without turning phonons back. A period then transmits the fraction $G(d)/G_b$ of each stream, and since $1/T-1$ is additive, it adds the resistance $1/G(d)-1/G_b$. Then $\kappa_c$ would be constant, but $\kappa(9)/\kappa(1)$ would still be 1.37 because of the contact term. The output labels this case "complete rethermalization", although only the spectrum of each stream is thermalized. If the two streams also came to a common temperature after every period, each period would act as a sample between its own reservoirs and add $1/G(d)$. Then $\kappa=d\,G(d)$ for every $N$, as you assumed.

**What to measure**

Compare periodic and shuffled stacks with the same $N$, material thicknesses, interface quality and temperature. Within the assumptions above, a difference shows phase memory. It does not yet single out minibands; for those, look for the frequency gaps, which fill 7 % of the 1–3 THz band in this example.

A null result does not exclude coherence. At $N=9$, without roughness or bulk scattering, the periodic and shuffled transmissions differ by less than 4 % at normal incidence. For a scalar wave averaged over all modes they differ by about 27 % (0.53 against 0.42), and roughness and bulk scattering reduce that contrast. At 300 K the bulk free path at 2 THz is 130 nm, shorter than that 216 nm stack. At 30 K the model gives about 1300 nm, comparable to the 1200 nm length at $N=50$, where the order effect is large if the interfaces are smooth enough. The roughness law used above is not smooth enough. Read as a diffuse fraction $f^4/(f^4+f_c^4)$ per interface, it leaves 0.2 % of the flux specular after 100 interfaces at 1 THz, and only 5 % of the ballistic conductance at 30 K lies below that frequency. A cold, longer stack is therefore the better place to look only if its interfaces are much smoother than this. The values of the normal-incidence model are in the numerical output below.

## Computed values

```
Layer thickness 12 nm, period 24 nm
Mean sound speed 3.5 km/s, lattice constant 0.565 nm
Cutoff frequency 6.10 THz
Bulk rate/omega^2 at 300 K 1.70e-16 s
Model bulk conductivity at 300 K 43.9 W/(m K)
Density ratio 0.70, impedance ratio 0.8367
Longitudinal speeds 4.70 and 5.62 km/s
Mismatch reflection r0 0.00791
f 0.5 THz: R 0.0098, ell(300 K) 842.9 nm
f 1.0 THz: R 0.0369, ell(300 K) 216.1 nm
f 2.0 THz: R 0.2540, ell(300 K) 29.3 nm
f 4.0 THz: R 0.4711, ell(300 K) 10.3 nm
300 K: ballistic conductance 766.8 MW/(m^2 K)
300 K N=1: kappa 5.575, corrected 7.999 W/(m K), exponent 0.337
300 K N=3: kappa 7.365, corrected 8.498 W/(m K), exponent 0.186
300 K N=5: kappa 8.010, corrected 8.774 W/(m K), exponent 0.145
300 K N=7: kappa 8.382, corrected 8.966 W/(m K), exponent 0.125
300 K N=9: kappa 8.637, corrected 9.112 W/(m K), exponent 0.113
300 K N=30: kappa 9.617, corrected 9.787 W/(m K), exponent 0.069
300 K N=100: kappa 10.225, corrected 10.282 W/(m K), exponent 0.035
30 K: ballistic conductance 65.3 MW/(m^2 K)
30 K N=1: kappa 0.800, corrected 1.637 W/(m K), exponent 0.580
30 K N=3: kappa 1.392, corrected 1.978 W/(m K), exponent 0.436
30 K N=5: kappa 1.717, corrected 2.198 W/(m K), exponent 0.386
30 K N=7: kappa 1.945, corrected 2.364 W/(m K), exponent 0.357
30 K N=9: kappa 2.122, corrected 2.498 W/(m K), exponent 0.336
30 K N=30: kappa 2.993, corrected 3.197 W/(m K), exponent 0.234
30 K N=100: kappa 3.713, corrected 3.803 W/(m K), exponent 0.126
Below 2 THz, 300 K: share of Gb 0.0367
Below 2 THz: share of kappa rise N=1 to 9 0.387
Below 2 THz: share of kappa rise N=9 to 100 0.801
Corrected kappa(100)/kappa(1), 300 K 1.286
Same, long waves given ell of 2 THz 1.048
kappa(9)/kappa(1), 300 K, linear dispersion 1.549
Same, sine dispersion 1.856
Same, complete rethermalization 1.369
Largest two-stream slab error 3.4 %
Wave test 1-3 THz, mismatch only, no bulk scattering:
N=1: mean T periodic 0.9838, shuffled 0.9838, particle 0.9843
N=9: mean T periodic 0.9053, shuffled 0.8737, particle 0.8745
N=50: mean T periodic 0.8857, shuffled 0.5352, particle 0.5564
N=200: mean T periodic 0.8851, shuffled 0.1519, particle 0.2387
kappa(9)/kappa(1): periodic 8.28, shuffled 7.99, particle 8.00
Miniband phase average 0.8850, gap fraction 0.0735
Shuffled N=200: mean ln T -3.158, law -3.176
Shuffled N=200, 0.01-0.02 THz: mean T 0.9841
Bulk free path at 2 THz, 300 K 130 nm
Bulk free path at 2 THz, 30 K 1304 nm
Stack length N=9 216 nm, N=200 4800 nm
```
